# Polar gap closing and flattening in ultrathin ZnO(0001) films, part 2

A thin film cut from a polar crystal can stay insulating, move charge between its faces, or flatten and so lose its polarity. This part compares these outcomes. The film is a stack of $N$ cation–anion bilayers, with an anion plane at the bottom, a cation plane at the top and no external field. In each bilayer the cation plane lies a height $z$ above the anion plane. The polarization $P$ is measured from the flat, nonpolar stack. The symbol $e$ is positive, and $\varepsilon_0$ is the vacuum permittivity. Equations are in SI form, with energies quoted in eV and lengths in nm.

For fixed structure and linear dielectric response, the gap of the film without moved charge is

$$
E_g(N)=E_0-\frac{eP}{\varepsilon_0\varepsilon}\,\big[(N-1)h+z\big] ,\tag{1}
$$

until this expression reaches zero. This is the "linear law". Here $E_0$ is the bulk gap, $\varepsilon$ the relative dielectric constant and $h$ the bilayer period. In thicker films electrons move from the bottom plane to the top plane, a charge $s$ per unit area. If their kinetic energy is left out, the voltage between the faces then stays at $E_0/e$.

$G$ is the film's energy per surface cell of area $A$, and $w(z)$ that of one bilayer cell in the bulk at zero average field. The term in $(h-z)P^2$ is the edge energy, which does not grow with $N$; its screening by $\varepsilon$ is an assumption. Surface energies from broken bonds are left out of $G$.

The symbols $Q$, $L$, $L_c$, $x$, $z_0$, $P_0$, $W$, $K$, $N^*$, $L^*$, $a$, $\mu$, $\omega$, $n$, $m$ and $E_F$ are introduced where they appear; $G_{\rm comp}$ is $G$ for the compensated film, and $\hbar$ is the reduced Planck constant.

## Flattening against compensation in ZnO(0001)

The film has $N$ bilayers of period $h$, cell area $A$ and buckling $z$, with ionic charges $\pm Q$ and polarization $P=Qz/(Ah)$. The distance between its outer planes is $L=(N-1)h+z$. A charge $s$ per area may move between them. With bulk gap $E_0$, dielectric constant $\varepsilon$ and zero-field bilayer energy $w(z)$, the first half gave

$$
G=Nw(z)+\frac{A}{2\varepsilon_0\varepsilon}\big[L(P-s)^2+(h-z)P^2\big]+\frac{AsE_0}{e},\tag{8}
$$

together with $s=0$ for $L\le L_c$ and $s=P(1-L_c/L)$ beyond, where $L_c=\varepsilon_0\varepsilon E_0/(eP)$.

Now let the buckling vary. Write $z=xz_0$, where $z_0$ is the bulk value, so that $P=xP_0$. The simplest smooth energy with equivalent minima at $x=\pm1$ and a flat state higher by $W$ is

$$
w=W(1-x^2)^2 .
$$

The two signs of $x$ are the two directions of buckling. This quartic form is a model choice, as is one common $x$ for all bilayers. The quantities $A$, $h$, $\varepsilon$ and $E_0$ are held fixed while $x$ changes. The value of $W$ stands for the zero-field energy difference between the flat stack and wurtzite.

Consider first the insulating film, $s=0$. The two field terms in equation (8) add to $L+(h-z)=Nh$ times $P^2$, and the energy per bilayer becomes independent of $N$:

$$
\frac{G}{N}=W(1-x^2)^2+Kx^2,\qquad
K=\frac{AhP_0^2}{2\varepsilon_0\varepsilon}.\tag{9}
$$

Here $K$ is the depolarization energy of one fully buckled bilayer. The derivative is

$$
\frac{d}{dx}\frac{G}{N}=2x\big[K-2W(1-x^2)\big].
$$

It vanishes at $x=0$, and also at

$$
x^2=1-\frac{K}{2W}\qquad\text{if }K<2W .\tag{10}
$$

The second derivative is $2K-4W+12Wx^2$. At $x=0$ it is $2K-4W$, which is negative for $K<2W$; at the buckled solution it is $8W-4K$, which is then positive. A weakly polar insulating film therefore keeps a reduced buckling. For $K\ge2W$ the bracket in the derivative is nonnegative for all $x$, and the only insulating minimum is flat.

Equation (10) shows when a relaxed insulating film can still follow a linear law. The reduced buckling does not depend on $N$, so every added bilayer carries the same dipole and takes the same amount from the gap, as long as the film stays in this insulating state. The slope is smaller than that of the rigid film by the factor $x$. When $K\ge2W$, the relaxed insulating film has no polar voltage at all, and its gap no longer follows the linear law. A flat film may still have a gap that depends on thickness through confinement, but that is a different effect.

Flattening in this regime is not a matter of thickness, since both the gain and the cost are proportional to $N$. The thickness enters through charge transfer. When $L>L_c$, the minimizing charge leaves $P-s=PL_c/L=\varepsilon_0\varepsilon E_0/(eL)$. The field term that contains $L$ then has the value

$$
\frac{AL(P-s)^2}{2\varepsilon_0\varepsilon}
=\frac{A\varepsilon_0\varepsilon E_0^2}{2e^2L},
$$

and the transfer costs

$$
\frac{AsE_0}{e}=\frac{APE_0}{e}-\frac{A\varepsilon_0\varepsilon E_0^2}{e^2L}.
$$

Their sum, with the other two terms of equation (8), is

$$
G_{\rm comp}=Nw+\frac{APE_0}{e}
+\frac{A(h-z)P^2}{2\varepsilon_0\varepsilon}
-\frac{A\varepsilon_0\varepsilon E_0^2}{2e^2L}.\tag{11}
$$

For bulk buckling, $w=0$ and the energy tends to a constant. The first part of this constant is the price of lifting the charge $AP$ across the bulk gap; the second is the edge energy. The flat film has no polarization and no moved charge, so its energy is $NW$. The two are equal at the thickness $N^*$ given by

$$
N^*W=\frac{AP_0E_0}{e}
+\frac{A(h-z_0)P_0^2}{2\varepsilon_0\varepsilon}
-\frac{A\varepsilon_0\varepsilon E_0^2}{2e^2L^*},\tag{12}
$$

with $L^*=(N^*-1)h+z_0$. This is the crossing for a rigid polar film. A polar film that may reduce its buckling has a lower energy, so it overtakes the flat one at a smaller thickness.

The change from a flat to a polar film is discontinuous when $K>2W$. For any fixed $N$ and small enough $x$, the polarization is too weak to close the gap, so $s=0$. Equation (9) then gives $G-NW\simeq N(K-2W)x^2$, which is positive. The flat film thus remains a local minimum even when the compensated polar film has the lower energy. In this model a barrier separates the two states, and a growing film may stay flat beyond $N^*$. The model does not give the rate at which it would cross the barrier.

A buckled insulating film can also jump. In a thick film, the onset of charge transfer lowers the second derivative of $G/N$ at the buckled minimum from $8W-4K$ to $8W-6K$. For $4W/3<K<2W$ the new value is negative, so the buckling increases abruptly. The compensated film then has the lower energy already before the linear law reaches zero gap.

For ZnO(0001), take rough values: lattice constant $a=0.325$ nm, $h=0.26$ nm, $z_0=0.062$ nm, $Q=2e$, $E_0=3.4$ eV, electronic $\varepsilon=3.7$ and $W=0.15$ eV per bilayer cell. The cell area is

$$
A=\frac{\sqrt3}{2}a^2=0.0915\ {\rm nm^2},
$$

and the polar charge per cell is

$$
AP_0=\frac{2\times0.062}{0.26}\,e=0.477\,e .
$$

Divided by the area, this is a polarization of 83.5 µC/cm$^2$. It is the value measured from the flat stack, which is the one that fixes the face charge here. The field in a rigid insulating film would be

$$
\frac{P_0}{\varepsilon_0\varepsilon}=255\ {\rm MV/cm},
$$

or 6.63 V over each bilayer period. The critical length is $L_c=0.133$ nm. One bilayer has $L=0.062$ nm and a formal gap of 1.82 eV. For two bilayers equation (1) gives $-4.81$ eV, which means that the gap has closed and charge has moved. No sequence of insulating rigid films exists on which a linear law could be read off.

These rigid-film numbers should not be taken as predictions. The field that drops one gap over one bilayer is $E_0/(eh)=131$ MV/cm. This is an upper scale, since in a thick crystal tunnelling across the gap becomes important at much lower fields. The formal field is about twice this scale, so linear dielectric response cannot be trusted there. The stability of the flat film is on firmer ground, because it concerns small $x$ and hence small fields. The depolarization energy is

$$
K=1.58\ {\rm eV},\qquad \frac{K}{2W}=5.27 .
$$

Within the model, $K$ could be five times smaller and the insulating film would still be flat.

The crossing follows from equation (12). Lifting the charge across the gap costs $0.477\times3.4=1.62$ eV per cell, and the edge energy is 1.20 eV. The last term equals $(AP_0E_0/e)\,L_c/(2L^*)$, which is only 0.02 eV near the crossing. Hence

$$
N^*\simeq\frac{1.62+1.20-0.02}{0.15}\simeq18.7 ,
$$

and the first rigid polar film to win has 19 bilayers.

Minimizing equation (8) over $x$ on a fine grid, with the best $s$ at each point, lowers this to 16 bilayers, a thickness of $Nh=4.2$ nm. At that thickness the polar film has $x=0.72$ and a moved charge of $0.328\,e$ per cell. Its energy is 2.376 eV per surface cell, against $16\times0.15=2.400$ eV for the flat film. The buckling thus jumps from zero to about 70 per cent of its bulk value. The margin of 0.024 eV is far smaller than the uncertainty of the parameters, so the integer 16 belongs to this parameter set and is not a sharp prediction for the material.

In thicker films the buckling of the model approaches its bulk value as $1/N$. Near $x=1$, $w\simeq4W(1-x)^2$, so the restoring force per surface cell is $8NW(1-x)$. It balances the derivative of the $N$-independent costs in equation (11). The transfer cost is proportional to $x$ and contributes 1.62 eV. The edge energy is proportional to $(h-xz_0)x^2$; its derivative at $x=1$ is the edge energy times $2-z_0/(h-z_0)=1.69$, or 2.03 eV. With the small last term neglected,

$$
1-x\simeq\frac{1.62+2.03}{8\times0.15\,N}\simeq\frac{3.0}{N}.
$$

This gives $x\simeq0.90$ at $N=30$ and $0.95$ at $N=60$. The grid minimization gives 0.88 and 0.95. The coefficient 3.0 depends on the quartic form, which fixes the stiffness $d^2w/dx^2$ at $x=1$ to $8W=1.2$ eV. In ZnO the transverse optical phonon with displacements along the polar axis lies near 380 cm$^{-1}$. With the reduced mass $\mu$ of a Zn–O pair and the angular frequency $\omega$ of this phonon, the stiffness is $\mu\omega^2z_0^2\simeq2.6$ eV. The real crystal is thus about twice as stiff near its bulk buckling, and the approach should be correspondingly faster. The crossing changes as well. The form $w=W(1-x^2)^2(1+1.19x^2)$ keeps $W=0.15$ eV and has this stiffness; it puts the first polar film at 18 bilayers with $x=0.89$, so the values 16 and 0.72 belong to the quartic form. The transfer cost acts on every bilayer through the average field that remains in the film, which falls as $1/L$. The edge energy is shared by all of them because the model gives them a common buckling. In a real film the outer bilayers can relax differently from the inner ones, which also changes the field inside. This freedom can only lower the energy of the polar film. By how much depends on how the levels of the outer bilayers line up with those of the interior, which the model does not specify.

Several omissions move the crossing by more than one bilayer. The moved electrons have kinetic energy. In a single parabolic subband with two spin states, a sheet density $n$ fills levels up to

$$
E_F=\frac{\pi\hbar^2n}{m}.
$$

With $m=0.28$ electron masses and the charge found at $N=16$, this is 3.07 eV, nearly as large as the gap. With such filling the voltage between the faces must exceed $E_0/e$ by $E_F/e$, so the band edges of the two faces overlap. Including the corresponding energy, $E_F/2$ per electron, and minimizing again raises the first polar film to 20 bilayers. So large a Fermi energy suggests that further subbands would fill, which would lower the electron part. So would a conduction band that rises less steeply than a parabola this far above its edge, and the exchange energy of the moved electrons. Three contributions of the opposite sign are left out as well: the energy of confining the electrons near their face, the field energy due to their finite spread, and the kinetic energy of the holes on the other face. They would raise the total and need not be small, so the value of 20 bilayers is neither an estimate of the full effect nor a bound.

The flattening cost matters as much. With everything else fixed and the kinetic energy again omitted, $W=0.10$ eV puts the first polar film at 24 bilayers and $W=0.20$ eV at 12. The edge energy by itself accounts for $1.20/0.15=8$ bilayers of the rigid crossing, and its screening by the bulk $\varepsilon$ is an assumption. Halving this term puts the first polar film at 13 bilayers, and leaving it unscreened at 32. Each further 0.1 eV per cell by which the broken bonds of the polar film cost more than those of the flat film raises the rigid crossing by 0.67 bilayers.

Real ZnO surfaces also have other ways to compensate. Thick ZnO crystals expose stable polar faces, on which vacancies, steps, reconstructions or adsorbed species such as hydroxyl groups can supply the required charge. If such a process costs 1.0 eV per elementary charge in place of 3.4 eV, and all else is unchanged, the first polar film has 9 bilayers. This is 7 bilayers fewer than before, and the cost of the process depends on the growth conditions. Flat ZnO films a few layers thick have been found both in electronic-structure calculations and on metal supports, which agrees with the direction of the model. A metal support adds its own screening charge and interface bonding, however, so its films are not a direct measure of the free-standing $N^*$. The lattice constant, gap and electronic dielectric constant used here are typical of ZnO; $W$ is the least certain of the material inputs. The larger in-plane lattice constant and the smaller layer spacing expected of a flat film are not followed explicitly. Made one at a time, the changes tried in the minimization put the first polar film between 9 and 32 bilayers. Changes that act in the same direction can add up and move it outside this range, so the model gives a rough scale for the crossing and not a definite number of layers.

A film of LaAlO$_3$ on SrTiO$_3$ shows the other regime. Its planes carry $+e$ and $-e$ per cell in alternation, at a spacing of half the lattice constant $a$. The polarization is therefore

$$
P=\frac{e}{a^2}\,\frac{a/2}{a}=\frac{e}{2a^2}.
$$

This charge is set by the valences of the ions, and making each plane flat does not remove it. The ions can still shift and screen the field, so the static dielectric constant is the appropriate one. The relevant gap separates the valence states at the film's surface from the conduction states of the substrate. The full thickness $Na$ lies between them and takes the place of $L$:

$$
E_g(N)=E_0-N\,\frac{e^2}{2\varepsilon_0\varepsilon a}.
$$

With the rough values $a=0.38$ nm, $\varepsilon=24$ and $E_0=3.2$ eV, the loss is 0.99 eV per unit cell. Here $E_0$ is set to the gap of the substrate, which neglects the offset between the two valence bands. The gaps for one, two and three cells are 2.21, 1.22 and 0.22 eV. The line reaches zero at $N=3.2$, so the fourth cell is the first at which charge must move. Conduction at this interface is commonly seen from about four cells upward. The agreement in size does not establish the mechanism, since oxygen vacancies and intermixing of the ions can also supply or shift charge. The field in the insulating film is about 26 MV/cm, where the response of the ions need not be linear, so a constant $\varepsilon$ is an approximation. An error in $\varepsilon$ changes the closing thickness in the same proportion. The fourth cell is the first only for $\varepsilon$ between about 22 and 30, and a valence band offset that lowers $E_0$ by more than 0.22 eV would make it the third.

The two materials differ in what the polar charge is tied to. In ZnO it is proportional to a buckling that can be removed for 0.15 eV per bilayer cell, far less than the 1.58 eV of depolarization energy that the rigid insulating film would store. In LaAlO$_3$ it is tied to the valences. Shifts of the ions and electrons cancel most of the resulting dipole, but in linear response a field remains. Within this model, and as long as no defects supply charge, the insulating film therefore loses part of its gap with each added layer.
